# Conductance peak of a uniform continuum of interface traps: test program

```python
"""Conductance peak of a uniform energy continuum of interface traps.

Result under test: with x = omega*tau, tau = 1/(c*n) and C_it = q^2*D,
    G_p/omega = C_it*ln(1+x^2)/(2x),   C_p = C_it*arctan(x)/x,
and G_p/omega has one maximum, about 0.40*C_it at x about 1.98.
D: trap density per area and energy; c: electron capture coefficient;
n: equilibrium surface electron density; f: trap occupancy;
eta = (E - E_F)/kT: trap energy from the Fermi level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, lambertw

q, k_B, m_e = const.e, const.k, const.m_e
hbar, h, eps0 = const.hbar, const.h, const.epsilon_0


def loss(x):
    """Closed form of G_p/(omega*C_it)."""
    return np.log1p(x**2) / (2 * x)


ETA_STEP = 0.05
ETA = np.arange(-40, 40 + ETA_STEP / 2, ETA_STEP)


def energy_sum(x, density_slope=0.0, time_slope=0.0):
    """Y/(omega*C_it) by adding levels; slopes are exponents per kT."""
    f = expit(-ETA)
    weight = f * expit(ETA) * np.exp(density_slope * ETA)
    relax = x * f * np.exp(time_slope * ETA)
    return 1j * np.sum(weight / (1 + 1j * relax)) * ETA_STEP


def find_peak(function):
    """Position and height of the maximum of function(x)."""
    r = minimize_scalar(lambda s: -function(np.exp(s)), bounds=(-4, 5),
                        method="bounded", options={"xatol": 1e-9})
    return np.exp(r.x), -r.fun


def half_width_ratio(function, x_top, height):
    """Upper over lower frequency at half of the peak height."""
    def g(s):
        return function(np.exp(s)) - height / 2
    s0 = np.log(x_top)
    return np.exp(brentq(g, s0, s0 + 9) - brentq(g, s0 - 9, s0))


def time_domain(x, amplitude, steps=800):
    """Integrate df/dt = c*n_s(t)*(1-f) - e*f for many levels.

    amplitude is q*psi/kT. Returns eta, its step and the fundamental
    phasor of f divided by the amplitude, for each level.
    """
    d_eta = 0.1
    eta = np.arange(-12, 14 + d_eta / 2, d_eta)
    emission = np.exp(eta)
    f = expit(-eta)
    dt = 2 * np.pi / x / steps
    periods = int(np.ceil(14 * x / (2 * np.pi))) + 1
    phasor = np.zeros(len(eta), complex)
    for period in range(periods):
        for i in range(steps):
            capture = np.exp(amplitude * np.sin(2*np.pi*(i + 0.5)/steps))
            rate = capture + emission
            target = capture / rate
            f = target + (f - target) * np.exp(-rate * dt)
            if period == periods - 1:
                theta = 2 * np.pi * (i + 1) / steps
                phasor += f * (np.sin(theta) + 1j * np.cos(theta))
    return eta, d_eta, 2 * phasor / steps / amplitude


# ---- Tests of kinetics, closed forms and peak -------------------------
for x in (0.5, 1.98, 6.0):
    eta, d_eta, phasor = time_domain(x, 0.01)
    f0 = expit(-eta)
    single = f0 * (1 - f0) / (1 + 1j * x * f0)
    assert np.max(np.abs(phasor - single)) < 2e-3
    total = 1j * np.sum(phasor) * d_eta
    assert abs(total.real - loss(x)) < 1e-3
    assert abs(total.imag - np.arctan(x) / x) < 1e-3
    if x == 1.98:
        kinetic_loss = total.real

for x in (0.01, 0.3, 2.0, 15.0, 200.0):
    total = energy_sum(x)
    assert abs(total.real - loss(x)) < 1e-10
    assert abs(total.imag - np.arctan(x) / x) < 1e-10

v = -lambertw(-2 * np.exp(-2)).real / 2
x_peak = np.sqrt(1 / v - 1)
peak = x_peak * v
x_num, peak_num = find_peak(lambda x: energy_sum(x).real)
assert abs(x_num - x_peak) < 1e-5 and abs(peak_num - peak) < 1e-10
assert abs(x_peak - 1.98) < 0.005 and abs(peak - 0.40) < 0.005
scan = np.array([energy_sum(x).real for x in np.geomspace(0.01, 300, 400)])
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1

# One level alone: loss relative to its own capacitance.
x_one, peak_one = find_peak(lambda y: (1j / (1 + 1j * y)).real)
assert abs(x_one - 1) < 1e-5 and abs(peak_one - 0.5) < 1e-10

# Share of the peak loss that comes from levels within 3 kT of E_F.
f_low, f_high = expit(-3.0), expit(3.0)
share_3kT = (np.log1p((x_peak * f_high)**2)
             - np.log1p((x_peak * f_low)**2)) / np.log1p(x_peak**2)


def level_loss(eta):
    f = expit(-eta)
    return f * (1 - f) * x_peak * f / (1 + (x_peak * f)**2)


assert abs(quad(level_loss, -3, 3)[0] / peak - share_3kT) < 1e-9

# ---- Example: n-type Si with an HfO2/SiO2 stack, rough values ---------
T = 300.0
doping = 1e17 * 1e6             # m^-3
bending = 0.25                  # V, depletion
trap_density_cm = 5e11          # cm^-2 eV^-1
cross_section = 1e-16 * 1e-4    # m^2
eot = 1.2e-9                    # m
eps_si, eps_sio2 = 11.7 * eps0, 3.9 * eps0
m_long, m_trans = 0.92, 0.19    # Si valley masses in m_e
m_cond = 3 / (1 / m_long + 2 / m_trans)
m_dos = (m_long * m_trans**2)**(1 / 3)


def capture_state(temp, mass):
    """Surface density, thermal speed and capture time."""
    n_s = doping * np.exp(-q * bending / (k_B * temp))
    speed = np.sqrt(3 * k_B * temp / (mass * m_e))
    return n_s, speed, 1 / (cross_section * speed * n_s)


V_T = k_B * T / q
n_s, speed, tau = capture_state(T, m_cond)
omega = x_peak / tau
freq = omega / (2 * np.pi)
D_SI = trap_density_cm * 1e4 / q     # m^-2 J^-1
C_it = q**2 * D_SI
C_ox = eps_sio2 / eot
Q_dep = np.sqrt(2 * q * eps_si * doping * (bending - V_T))
C_dep = q * eps_si * doping / Q_dep


def terminal(omega, shunt=0.0, resistance=0.0):
    """Terminal admittance per area, by series and parallel addition."""
    trap = C_it / tau * np.log(1 + 1j * omega * tau)
    semi = 1j * omega * C_dep + trap
    stack = 1 / (1 / (1j * omega * C_ox) + 1 / semi) + shunt
    return 1 / (1 / stack + resistance)


def remove_insulator(Y, omega):
    """G_p/omega from terminal conductance and capacitance."""
    G_m, C_m = Y.real, Y.imag / omega
    return omega * G_m * C_ox**2 / (G_m**2 + omega**2 * (C_ox - C_m)**2)


for factor in (0.1, 1.0, 20.0):
    w = factor * omega
    found = remove_insulator(terminal(w), w)
    assert abs(found / (C_it * energy_sum(w * tau).real) - 1) < 1e-8
Y_m = terminal(omega)
Gp_w = remove_insulator(Y_m, omega)
D_found = Gp_w / (peak * q**2) * q * 1e-4
assert abs(D_found / trap_density_cm - 1) < 1e-8
raw_ratio = Y_m.real / omega / Gp_w

# ---- Sizes of neglected effects ---------------------------------------
# Gaussian spread of surface potential over the gate.
spread = 0.040                      # V
u = np.linspace(-8, 8, 801)
gauss = np.exp(-u**2 / 2)
gauss /= gauss.sum()


def patchy_loss(x):
    return np.sum(gauss * loss(x * np.exp(-u * spread / V_T)))


x_patch, peak_patch = find_peak(patchy_loss)
width_uniform = half_width_ratio(loss, x_peak, peak)
width_patch = half_width_ratio(patchy_loss, x_patch, peak_patch)

# Density rising, or cross-section falling, towards the conduction band.
E_density, E_sigma = 0.15, 0.30     # eV per factor e
x_slope, peak_slope = find_peak(
    lambda x: energy_sum(x, density_slope=V_T / E_density).real)
x_sigma, peak_sigma = find_peak(
    lambda x: energy_sum(x, time_slope=V_T / E_sigma).real)

# Finite signal: the part of the gate signal that reaches the surface.
gate_signal = 0.025                 # V, amplitude
semi = 1j * omega * C_dep + C_it / tau * np.log(1 + 1j * x_peak)
surface_share = abs(1j * omega * C_ox / (1j * omega * C_ox + semi))
_, d_eta, phasor = time_domain(x_peak, gate_signal * surface_share / V_T)
loss_large = (1j * np.sum(phasor) * d_eta).real


# Traps inside the insulators, with tau growing as exp(2*kappa*depth).
def depth_integral(X):
    """Integral of loss(y)/y from X to infinity."""
    return loss(X) + np.arctan(1 / X)


for X in (0.5, x_peak, 50.0):
    direct = quad(lambda s: loss(X * np.exp(s)), 0, 40, limit=200)[0]
    assert abs(direct / depth_integral(X) - 1) < 1e-7


def decay(mass, barrier_eV):
    return np.sqrt(2 * mass * m_e * barrier_eV * q) / hbar


layer = 0.8e-9                      # m, SiO2 interlayer
kappa_sio2, kappa_hfo2 = decay(0.42, 3.1), decay(0.20, 1.5)
N_sio2, N_hfo2 = 1e18, 5e19         # cm^-3 eV^-1
X_far = x_peak * np.exp(2 * kappa_sio2 * layer)
border_near = (N_sio2 * 100 / (2 * kappa_sio2)
               * (depth_integral(x_peak) - depth_integral(X_far)))
border_far = N_hfo2 * 100 / (2 * kappa_hfo2) * depth_integral(X_far)
border_near /= trap_density_cm * peak
border_far /= trap_density_cm * peak

# Leakage and series resistance left in the data.
leak = 2e-5 * 1e4                   # S/m^2
R_s = 5e-3 * 1e-4                   # ohm m^2
err_leak = remove_insulator(terminal(omega, shunt=leak), omega) / Gp_w - 1
err_R = remove_insulator(terminal(omega, resistance=R_s), omega) / Gp_w - 1

# Carriers, mass, temperature and field.
n_i = 1e10 * 1e6                    # m^-3, rough value for Si at 300 K
N_c = 12 * (2 * np.pi * m_dos * m_e * k_B * T / h**2)**1.5
tau_dos = capture_state(T, m_dos)[2]
tau_hot = capture_state(400.0, m_cond)[2]
field_ox = Q_dep / eps_sio2

# ---- Output -----------------------------------------------------------
print(f"Peak position omega*tau: {x_peak:.4f}")
print(f"Peak height over C_it: {peak:.4f}")
print(f"Inverse height, factor for D: {1/peak:.3f}")
print(f"Lambert variable v: {v:.5f}")
print(f"Time-domain loss at omega*tau=1.98: {kinetic_loss:.4f}")
print(f"Single-level peak over own capacitance: {peak_one:.3f}")
print(f"C_p/C_it at peak: {np.arctan(x_peak)/x_peak:.4f}")
print(f"Share of peak loss within 3 kT: {100*share_3kT:.1f} %")
print(f"Half-height frequency ratio, uniform: {width_uniform:.1f}")
print(f"Input temperature: {T:.0f} K, kT/q: {1e3*V_T:.2f} mV")
print(f"Input doping: {doping*1e-6:.1e} cm^-3")
print(f"Input band bending: {bending:.2f} eV")
print(f"Input trap density: {trap_density_cm:.1e} cm^-2 eV^-1")
print(f"Input cross-section: {cross_section*1e4:.1e} cm^2")
print(f"Input equivalent oxide thickness: {eot*1e9:.1f} nm")
print(f"Conductivity mass: {m_cond:.3f} m_e")
print(f"Thermal speed: {speed*100:.2e} cm/s")
print(f"Surface electron density: {n_s*1e-6:.2e} cm^-3")
print(f"Capture time tau: {tau*1e6:.1f} us")
print(f"Peak angular frequency: {omega:.3e} rad/s")
print(f"Peak frequency: {freq/1e3:.2f} kHz")
print(f"C_it: {C_it*100:.4f} uF/cm2")
print(f"C_ox: {C_ox*100:.3f} uF/cm2")
print(f"Depletion capacitance: {C_dep*100:.4f} uF/cm2")
print(f"Terminal capacitance at peak: {Y_m.imag/omega*100:.4f} uF/cm2")
print(f"Terminal conductance at peak: {Y_m.real*1e-4:.3e} S/cm2")
print(f"G_p/omega at peak: {Gp_w*100:.5f} uF/cm2")
print(f"Raw G_m/omega over G_p/omega: {raw_ratio:.3f}")
print(f"Recovered trap density: {D_found:.3e} cm^-2 eV^-1")
print(f"Potential spread, input: {spread*1e3:.0f} mV")
print(f"  peak omega*tau {x_patch:.3f}, height {peak_patch:.4f}")
print(f"  apparent/true density: {peak_patch/peak:.3f}")
print(f"  half-height frequency ratio: {width_patch:.1f}")
print(f"Density slope, input: factor e per {E_density:.2f} eV")
print(f"  peak omega*tau {x_slope:.3f}, height {peak_slope:.4f}")
print(f"Cross-section slope, input: factor e per {E_sigma:.2f} eV")
print(f"  peak omega*tau {x_sigma:.3f}, height {peak_sigma:.4f}")
print(f"Gate signal amplitude, input: {gate_signal*1e3:.0f} mV")
print(f"  share reaching surface: {surface_share:.3f}")
print(f"  loss over small-signal loss: {loss_large/peak:.4f}")
print(f"Interlayer thickness, input: {layer*1e9:.1f} nm")
print(f"SiO2 traps {N_sio2:.0e} cm^-3 eV^-1: +{100*border_near:.2f} %")
print(f"HfO2 traps {N_hfo2:.0e} cm^-3 eV^-1: +{100*border_far:.2f} %")
print(f"Decay constants SiO2, HfO2: {kappa_sio2*1e-9:.2f}, "
      f"{kappa_hfo2*1e-9:.2f} nm^-1")
print(f"Leakage {leak*1e-4:.0e} S/cm2, error: {100*err_leak:+.2f} %")
print(f"Series {R_s*1e4:.0e} ohm cm2, error: {100*err_R:+.3f} %")
print(f"Surface hole/electron ratio: {(n_i/n_s)**2:.1e}")
print(f"Surface electrons over N_c: {n_s/N_c:.1e}")
print(f"Peak frequency, density-of-states mass: "
      f"{x_peak/(2*np.pi*tau_dos)/1e3:.2f} kHz")
print(f"Peak frequency at 400 K: {x_peak/(2*np.pi*tau_hot)/1e3:.1f} kHz")
print(f"Field in SiO2 from depletion charge: {field_ox*1e-8:.3f} MV/cm")
print("success")
```

Output:

```
Peak position omega*tau: 1.9803
Peak height over C_it: 0.4024
Inverse height, factor for D: 2.485
Lambert variable v: 0.20319
Time-domain loss at omega*tau=1.98: 0.4024
Single-level peak over own capacitance: 0.500
C_p/C_it at peak: 0.5571
Share of peak loss within 3 kT: 94.6 %
Half-height frequency ratio, uniform: 28.7
Input temperature: 300 K, kT/q: 25.85 mV
Input doping: 1.0e+17 cm^-3
Input band bending: 0.25 eV
Input trap density: 5.0e+11 cm^-2 eV^-1
Input cross-section: 1.0e-16 cm^2
Input equivalent oxide thickness: 1.2 nm
Conductivity mass: 0.258 m_e
Thermal speed: 2.30e+07 cm/s
Surface electron density: 6.31e+12 cm^-3
Capture time tau: 68.9 us
Peak angular frequency: 2.872e+04 rad/s
Peak frequency: 4.57 kHz
C_it: 0.0801 uF/cm2
C_ox: 2.878 uF/cm2
Depletion capacitance: 0.1924 uF/cm2
Terminal capacitance at peak: 0.2193 uF/cm2
Terminal conductance at peak: 7.902e-04 S/cm2
G_p/omega at peak: 0.03223 uF/cm2
Raw G_m/omega over G_p/omega: 0.853
Recovered trap density: 5.000e+11 cm^-2 eV^-1
Potential spread, input: 40 mV
  peak omega*tau 2.349, height 0.2730
  apparent/true density: 0.678
  half-height frequency ratio: 194.2
Density slope, input: factor e per 0.15 eV
  peak omega*tau 2.406, height 0.3934
Cross-section slope, input: factor e per 0.30 eV
  peak omega*tau 2.107, height 0.4226
Gate signal amplitude, input: 25 mV
  share reaching surface: 0.924
  loss over small-signal loss: 0.9330
Interlayer thickness, input: 0.8 nm
SiO2 traps 1e+18 cm^-3 eV^-1: +3.70 %
HfO2 traps 5e+19 cm^-3 eV^-1: +0.21 %
Decay constants SiO2, HfO2: 5.85, 2.81 nm^-1
Leakage 2e-05 S/cm2, error: +2.53 %
Series 5e-03 ohm cm2, error: +0.025 %
Surface hole/electron ratio: 2.5e-06
Surface electrons over N_c: 2.3e-07
Peak frequency, density-of-states mass: 4.10 kHz
Peak frequency at 400 K: 59.2 kHz
Field in SiO2 from depletion charge: 0.250 MV/cm
success
```
